Van Vleck's Second Moment and the Fluorine Resonance of CaF₂

**1. One crystal, three linewidths**

For the ¹⁹F resonance of a rigid CaF₂ crystal, the theory below, with the inputs adopted in Section 9, gives a mean square width of 12.8 G² when the magnetic field lies along [100], and 2.2 G² when it lies along [111]. The spins, their distances and their number are the same in both cases. Turning the crystal has changed the mean square width by a factor of 5.8.

The width comes from the magnetic dipole coupling between nuclei. Finding the whole line shape would require the spectrum of a many-body Hamiltonian, but its mean square width follows from a trace, which can be evaluated in any basis. No eigenstate is needed.

**2. The second moment as a trace**

Hamiltonians are written in angular frequency units, that is, as energy divided by ħ. Let N spins I be observed, and let other spins S be present with a different Larmor frequency. The field is along z, and I_x, I_y, I_z without a site label are sums over the observed spins. The Hamiltonian is

H_tot = ω_I I_z + ω_S S_z + H. (1)

Here H is the part of the dipole coupling that commutes with both I_z and S_z. Section 3 derives it and states when the rest may be dropped.

At high temperature, ħω_I ≪ k_BT, the population difference of two levels is proportional to their energy difference. Across a line much narrower than ω_I this factor is nearly constant. The absorption is then governed by the squared matrix elements of I₊ = I_x + iI_y. Since H commutes with the Zeeman terms, common eigenstates |m⟩ exist, with dipolar energies ε_m. The operator I₊ raises the Zeeman energy by ω_I, so the line as a function of the offset u = ω − ω_I is

g(u) = Σ_mn |⟨m|I₊|n⟩|² δ(u − ε_m + ε_n). (2)

The second moment is M2 = ∫u²g du / ∫g du. Because (ε_m − ε_n)⟨m|I₊|n⟩ = ⟨m|[H,I₊]|n⟩,

M2 = Tr([H,I₊]†[H,I₊]) / Tr(I₋I₊). (3)

To write this with I_x alone, set C_x = [H,I_x] and C_y = [H,I_y]. A commutator of two Hermitian operators is anti-Hermitian, so C_x† = −C_x and (iC_y)† = iC_y. Hence

[H,I₊]†[H,I₊] = (−C_x + iC_y)(C_x + iC_y)
= −C_x² − C_y² − iC_xC_y + iC_yC_x. (4)

The last two terms cancel in the trace. A rotation of all spins by 90° about z leaves H unchanged and turns I_x into I_y, so Tr C_x² = Tr C_y². The numerator of (3) is therefore −2Tr C_x². In the same way the denominator is 2Tr I_x², and

M2 = −Tr([H,I_x]²) / Tr(I_x²). (5)

The minus sign makes the result positive, since the square of an anti-Hermitian operator has a negative or zero trace.

M2 is taken about ω_I, which is also the centre of the line. A rotation of all spins by π about x reverses every y and z component. The coupling H found below contains products of two equal components, so it is unchanged, while I₊ becomes I₋. Every transition at offset u thus has a partner of equal strength at −u, and g(u) = g(−u).

The moment can also be read from the free induction decay. On resonance its normalized envelope is G(t) = ∫g(u)cos(ut)du / ∫g(u)du = 1 − M2t²/2 + …, so M2 is the initial curvature of the signal with its sign reversed.

**3. The part of the dipole coupling that counts**

Two point dipoles j and k, separated by r_jk along the unit vector e, have the coupling

H_jk(full) = (μ₀/4π)(γ_jγ_kħ/r_jk³)[I_j·I_k − 3(I_j·e)(I_k·e)]. (6)

Let e have polar angle θ to the field and azimuth φ. For two like spins, the part that commutes with I_z is found by averaging (6) over a common rotation of both spins about z. This is the same as averaging over φ with the spin operators held fixed. Products of one z and one transverse component average to zero, as do the xy products. The coefficient of I_jzI_kz is 1 − 3cos²θ. The coefficient of both I_jxI_kx and I_jyI_ky is

1 − (3/2)sin²θ = −½(1 − 3cos²θ). (7)

With the abbreviation

b_jk = (μ₀/4π)γ_jγ_kħ(1 − 3cos²θ_jk)/r_jk³, (8)

a like pair contributes

H_jk = b_jk[I_jzI_kz − ½(I_jxI_kx + I_jyI_ky)] (9)
= (b_jk/2)(3I_jzI_kz − I_j·I_k). (10)

The second form follows on replacing I_jxI_kx + I_jyI_ky by I_j·I_k − I_jzI_kz. The transverse term in (9) is the flip-flop term: it lowers one spin while raising the other, at no cost in Zeeman energy.

For unlike spins a flip-flop changes the Zeeman energy by ω_I − ω_S. If this difference is much larger than the coupling, the term must be dropped too. Formally, the two spins are now averaged over independent rotations about z, and only the zz product survives:

H_jm = b_jm I_jzS_mz. (11)

When the difference of Larmor frequencies is comparable with b, (11) fails. The coupling keeps the form (9), but the difference of the two Zeeman terms does not commute with its flip-flop part and must be treated together with it. The two resonances then mix, and the separation assumed in (1) no longer holds.

Dropping the other terms of (6) needs more care than their small effect on the levels suggests. They mix states of different Zeeman energy with amplitudes of order b/ω_I. This produces satellite lines with relative intensity of order b²/ω_I², at distances of order ω_I from the main line. Intensity times squared distance is of order b², as large as M2 itself, however strong the field. The moment in (5) belongs to the main line, with the satellites left out. In a four-spin cluster diagonalized with the full coupling, the main line has M2 = 0.181 in model units, in agreement with the truncated formula. Including all lines at positive frequency, weighted by the squared matrix elements of I_x and counting those just above zero frequency, raises this to 0.416. This number depends on how the satellites are counted and weighted, but at high field not on the field strength.

**4. Like spins**

The commutators needed are [I_z,I_x] = iI_y and [I_y,I_x] = −iI_z, for each site. In (10) the scalar product I_j·I_k is unchanged by a common rotation of both spins, so it commutes with the total I_x. The remaining term gives

[H_jk,I_x] = (3/2)b_jk[I_jzI_kz, I_jx + I_kx]
= (3i/2)b_jk(I_jyI_kz + I_jzI_ky). (12)

The traces follow from three facts. Let D be the dimension of the whole spin space.

First, the three components are equivalent and I_j·I_j = I(I+1), so

Tr(I_ja²) = D t_I, with t_I = I(I+1)/3, a = x, y, z. (13)

Second, a single component has zero trace. Third, the one-site trace of I_yI_z vanishes, because a rotation by π about z reverses I_y but not I_z.

Now square the sum of (12) over all pairs. A product of terms from two different pairs contains at least one site that carries a single spin component, so its trace is zero. Within one pair, each of the two squared terms has trace D t_I². Their cross terms contain the one-site trace of I_yI_z and vanish. Since −(3i/2)² = 9/4,

−Tr([H,I_x]²) = (9/4)·2D t_I² Σ_(j<k) b_jk². (14)

The same rules give Tr(I_x²) = N D t_I. Twice the sum over pairs equals the sum over all j and all k ≠ j, so division yields

M2(like) = (9/4)t_I (1/N)Σ_j Σ_(k≠j) b_jk². (15)

If all observed sites are equivalent, the inner sum is the same for each j and the average over j can be omitted:

M2(like) = (3/4)I(I+1) Σ_k b_jk². (16)

**5. Unlike spins, and both together**

For the coupling (11), with the observed operator I_x containing no S spin,

[H_jm,I_x] = i b_jm I_jyS_mz. (17)

The square of this term has trace −b_jm² D t_I t_S, where t_S = S(S+1)/3. Terms from different pairs again have no common trace. Dividing by N D t_I and taking equivalent sites gives

M2(unlike) = (1/3)S(S+1) Σ_m b_jm². (18)

This has a direct reading. Spin m shifts the frequency of spin j by b_jmS_mz, and the mean square of S_mz at high temperature is S(S+1)/3. Equation (18) is the mean square of these independent shifts.

When both kinds of neighbour are present, the cross terms between (12) and (17) contain a single S_mz and have zero trace. The moments add:

M2 = (3/4)I(I+1) Σ_k b_jk² + (1/3)S(S+1) Σ_m b_jm². (19)

Couplings among the S spins commute with I_x and drop out of (5). They can still alter the shape of the line. In a cluster of two spins 1/2 and two spins 3/2, switching on the S–S coupling leaves M2 at 1.779 and raises the fourth moment from 6.42 to 7.96, in powers of the coupling unit. A second moment therefore does not determine a line shape, and it gives a width at half height only if the shape is known.

**6. Where 9/4 comes from**

For S = I and equal values of b², the ratio of the prefactors in (16) and (18) is (3/4)/(1/3) = 9/4. To trace it, take the two parts of (9) separately. The zz part gives

[b I_jzI_kz, I_x] = i b(I_jyI_kz + I_jzI_ky). (20)

In the flip-flop part, I_jxI_kx commutes with I_x. The yy product gives

[−½b I_jyI_ky, I_x] = −½b(−i)(I_jzI_ky + I_jyI_kz)
= (i/2)b(I_jyI_kz + I_jzI_ky). (21)

The operator is the same as in (20), with the same sign and half the size. The amplitudes add to 1 + ½ = 3/2, and the moment is quadratic in the amplitude:

(1 + ½)² = 1 + 1 + ¼ = 9/4. (22)

The first 1 is the zz part, which alone would reproduce the unlike result. The flip-flop part alone supplies only ¼. The second 1 is the interference of the two. Equation (12) has two operator terms where (17) has one, but this does not enter the ratio: a like pair also contains two observed spins, and the normalization divides by both.

A pair of spins 1/2 shows the same thing in its levels. For like spins the states connected by I_x are the triplet states, in which I_j·I_k = 1/4. From (10), their dipolar energies are

ε(↑↑) = ε(↓↓) = (b/2)(3/4 − 1/4) = b/4,
ε(T₀) = (b/2)(−3/4 − 1/4) = −b/2. (23)

The two transitions lie at offsets ±3b/4, a splitting of 3b/2. With the zz term alone, T₀ would lie at −b/4 and the splitting would be b. The flip-flop term shifts T₀ by a further −b/4, which is downward for positive b. For an unlike pair the lines lie at ±b/2, again with splitting b. The moments are 9b²/16 and b²/4, and their ratio is 9/4.

The ratio compares equal spins at equal b. Replacing a neighbour by another isotope generally changes γ and the spin as well, and the moment then changes by a different factor.

**7. Powders**

In a powder of randomly oriented crystallites, every crystallite has its line centred at ω_I, so the second moment of the whole pattern is the orientation average of M2. With ⟨cos²θ⟩ = 1/3 and ⟨cos⁴θ⟩ = 1/5,

⟨(1 − 3cos²θ)²⟩ = 1 − 6/3 + 9/5 = 4/5. (24)

The prefactors 3/4 and 1/3 become 3/5 and 4/15, multiplying sums of [(μ₀/4π)γ_jγ_kħ/r_jk³]². For isolated like pairs of spins 1/2, M2 is (9/16)(4/5) = 0.45 times the square of the dipolar constant.

**8. Lattice sums for a cubic crystal**

The fluorine sites of CaF₂ form a simple cubic lattice of spacing d. Define the dipolar constant at this distance and the dimensionless sum for a field along the unit vector n:

ω_d = (μ₀/4π)γ²ħ/d³, (25)

Σ(n) = Σ_k (1 − 3cos²θ_k)²(d/r_k)⁶. (26)

With I = 1/2, equation (16) becomes

M2 = (9/16)ω_d² Σ(n). (27)

Cubic symmetry fixes how Σ(n) depends on n. Let e = (x,y,z) be the direction of a neighbour, so that cosθ = n·e, and average over the neighbours that symmetry makes equivalent. The products needed have degree two or four, so any odd powers occur in exactly two of x, y, z. A twofold rotation about one of those two axes reverses the sign of such a product, and its average vanishes. Threefold rotations make the three axes equivalent. Hence ⟨(n·e)²⟩ = 1/3. Writing p = x⁴ + y⁴ + z⁴ and P = n_x⁴ + n_y⁴ + n_z⁴, we have

⟨x⁴⟩ = p/3, ⟨x²y²⟩ = (1 − p)/6, (28)

where the second relation follows from (x² + y² + z²)² = 1. The fourth power of n·e contains n_x⁴x⁴ and 6n_x²n_y²x²y², with their counterparts for the other axes. The sum of n_a²n_b² over the three pairs of axes is (1 − P)/2, so

⟨(n·e)⁴⟩ = Pp/3 + (1 − P)(1 − p)/2. (29)

Now put P = K(n) + 3/5 and p = K(e) + 3/5. The terms linear in K cancel, since (3/5)/3 = (2/5)/2, and

⟨(n·e)⁴⟩ = 1/5 + (5/6)K(n)K(e). (30)

Inserting this in 1 − 6(n·e)² + 9(n·e)⁴ and summing over distances gives

Σ(n) = (4/5)S₆ + (15/2)Q K(n), (31)

S₆ = Σ_k(d/r_k)⁶, Q = Σ_k K(e_k)(d/r_k)⁶. (32)

Two numbers therefore describe all field directions. The first term is the powder average. For [100], [110] and [111], P is 1, 1/2 and 1/3, so K(n) is 2/5, −1/10 and −4/15.

The sums are taken over a sphere of radius R = 40d. Outside it, the sites are replaced by a continuum of one site per d³, which adds

(4/5)∫_R^∞ 4πr²(d⁶/r⁶)dr/d³ = (4/5)(4π/3)(d/R)³, (33)

or about 5 × 10⁻⁵. The results are S₆ = 8.4019 and Q = 2.2119. The powder term is 0.8 × 8.4019 = 6.722, and (15/2)Q = 16.589. Equation (31) gives

[100]: 6.722 + 0.4 × 16.589 = 13.36
[110]: 6.722 − 0.1 × 16.589 = 5.06
[111]: 6.722 − (4/15) × 16.589 = 2.30. (34)

The difference between [100] and [111] comes from the nearest neighbours; the more distant ones reduce it slightly, from 12 to 11.06. The ratio, by contrast, is set by the more distant neighbours, since they supply the whole [111] sum. With the field along [100], two of the six lie along the field and contribute (1 − 3)² = 4 each, while four lie at right angles and contribute 1 each. Their sum is 12, about 90% of the total. Along [110], four neighbours have cos²θ = 1/2 and contribute 1/4 each, and two contribute 1 each, for a sum of 3. Along [111], all six have cos²θ = 1/3, where the coupling (8) vanishes. The largest contribution then comes from the twelve second neighbours, which give 1.5 of the total 2.30.

**9. The moments of CaF₂**

The measured spacing d is about 2.7 Å, and γ/2π for ¹⁹F is about 40 MHz/T. The calculation adopts d = 2.73 Å and γ/2π = 40.05 MHz/T as its inputs; the digits beyond the second are assumed for definiteness, and the results below hold for these inputs. They give ω_d = 3.282 × 10⁴ rad/s, and the prefactor in (27) is

(9/16)(3.282 × 10⁴ rad/s)² = 6.06 × 10⁸ rad²/s². (35)

For the field along [100],

M2 = 6.06 × 10⁸ × 13.36 = 8.1 × 10⁹ rad²/s². (36)

Division by γ² expresses the moment as a mean square field. With γ = 2.516 × 10⁸ rad s⁻¹ T⁻¹ and 1 T² = 10⁸ G², this is 12.8 G². The four cases are

[100]: 8.1 × 10⁹ rad²/s², or 12.8 G²
[110]: 3.1 × 10⁹ rad²/s², or 4.8 G²
[111]: 1.4 × 10⁹ rad²/s², or 2.2 G²
powder: 4.1 × 10⁹ rad²/s², or 6.4 G².

Since M2 varies as d⁻⁶, a change of d by 0.005 Å changes each moment by about 1% of its value. The ratio 13.36/2.30 = 5.8 between [100] and [111] contains neither d nor γ. It tests the lattice geometry and the dipolar angular factor.

Calcium has one stable isotope with nuclear spin, ⁴³Ca, with S = 7/2, a negative γ of magnitude |γ|/2π ≈ 2.9 MHz/T, and an abundance of roughly 0.14%. The calculation adopts 2.87 MHz/T and 0.135%; the sign of γ drops out because only b² enters. It is an unlike spin, so (18) applies. If the isotope is distributed at random, the average over fluorine sites multiplies the sum over all calcium sites by the abundance. The F–Ca dipolar constant at distance d is smaller in magnitude than ω_d by the ratio of the |γ| values, which gives 2.35 × 10³ rad/s. For [111] the calcium lattice sum is 13.24, and

M2(Ca) = 0.00135 × (1/3)(7/2)(9/2) × (2.35 × 10³ rad/s)² × 13.24
≈ 5.2 × 10⁵ rad²/s². (37)

This is 4 × 10⁻⁴ of the fluorine contribution for the same direction, and the fraction is smaller still for the other two. The anisotropy is reversed: the calcium sum is only 0.79 along [100], because the four nearest calcium sites lie on cube diagonals and are then at the angle where b vanishes.

These moments describe fixed point dipoles. Zero-point and thermal vibrations, defects, chemical shifts and indirect spin–spin coupling are left out. If nuclei exchange sites during the decay of the signal, H depends on time and (2) no longer describes the line. In a measurement, weak wings also matter, because u² gives them a large weight; a wing lost in the noise makes the measured moment too small.

The numerical check below compares the trace formula with diagonalized spin clusters, and the cubic expression (31) with direct lattice sums.

Calculated quantities

```
Like-spin clusters: M2 from spectrum and from formula (coupling^2)
  spin 0.5, 4 sites: 0.811327, 0.811327
  spin 1.0, 3 sites: 3.879328, 3.879328
  spin 1.5, 3 sites: 16.810472, 16.810472
Mixed cluster, two I=1/2 and two S=3/2 (coupling units)
  M2 without, with S-S coupling: 1.778750, 1.778750
  M4 without, with S-S coupling: 6.4193, 7.9574
Spin-1/2 pair
  M2 like, unlike (b^2): 0.5625, 0.2500
  ratio like/unlike: 2.2500
  zz, cross, flip-flop parts relative to zz: 1.00, 1.00, 0.25
  splitting like, unlike (b): 1.500, 1.000
  powder M2 of like pair (unit dipolar constant^2): 0.4500
Full dipolar Hamiltonian, three I=1/2 and one S=1 (model units)
  Larmor frequency of I: 20000
  main-line M2, formula: 0.18058, 0.18058
  M2 with satellites included: 0.41598
Fluorine lattice sums (dimensionless, spacing d = 1)
  cutoff radius (d): 40
  S6 direct, theta integral: 8.40192, 8.40192
  Q: 2.21191
  [100] shell 1, shell 2, all: 12.0000, 0.7500, 13.3573
  [110] shell 1, shell 2, all: 3.0000, 1.3125, 5.0626
  [111] shell 1, shell 2, all: 0.0000, 1.5000, 2.2977
  powder: 6.7215
19F in CaF2: inputs (rounded measured data)
  F-F spacing: 2.73 angstrom
  19F gamma/2pi: 40.05 MHz/T
  43Ca gamma/2pi: 2.87 MHz/T
  43Ca spin: 3.5, abundance: 0.135 %
  F-F dipolar constant at d: 32.821 10^3 rad/s
19F second moments: 10^9 rad^2/s^2, then G^2
  [100]: 8.094, 12.781
  [110]: 3.068, 4.844
  [111]: 1.392, 2.199
  powder: 4.073, 6.432
  M2 ratio [100]/[111]: 5.813
43Ca part: lattice sum, M2 (10^9 rad^2/s^2), fraction of F-F M2
  [100]: 0.7868, 3.08e-05, 3.81e-06
  [110]: 10.1252, 3.97e-04, 1.29e-04
  [111]: 13.2380, 5.19e-04, 3.73e-04
```
